# Why the point-defect model gives a potential-independent steady passive current: test program

```python
"""
Result under test: in the point-defect model of a passive film MO_(chi/2),
the steady current carried by oxygen vacancies and metal interstitials is
    I = chi F [D + k2 (D/k3)^(a2/a3)],
independent of potential V, if cations dissolve with unchanged valence.
chi: cation valence in film; out: cation valence in solution;
D: film dissolution rate; k2, k3: rates of interstitial and oxygen-vacancy
injection at zero metal/film potential; a2, a3: their transfer coefficients.
phi_fs = ALPHA V + B: film/solution potential; phi_mf: metal/film potential.
Rates are in units of 1e-13 mol/(cm2 s), thickness L in nm, time in s.
The independent side integrates all seven reactions and counts electrons.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

TEMP = 298.15
FARADAY = const.e * const.N_A
G = const.e / (const.k * TEMP)          # F/RT, 1/V
ALPHA, B = 0.30, -0.10                  # share of V, offset in V
FIELD = 0.35                            # V/nm
UNIT = 1e-13                            # mol/(cm2 s)
MOLAR_VOLUME = 32.0                     # cm3/mol, rough for WO3
OMEGA = MOLAR_VOLUME * UNIT * 1e7       # nm/s per unit rate
TRANSFER = np.array([0.02, 0.12, 0.10, 0.10, 0.02, 0.02, 0.10])
K3 = 0.01
MICROAMP = FARADAY * UNIT * 1e6         # uA/cm2 per electron and unit rate


def network(chi, out):
    """Net species changes in the seven reactions."""
    half = chi / 2
    return [
        {"m": -1, "V_M": -1, "M_M": 1, "e": chi},
        {"m": -1, "M_i": 1, "e": chi},
        {"m": -1, "M_M": 1, "V_O": half, "e": chi},
        {"M_M": -1, "M_aq": 1, "V_M": 1, "e": out - chi},
        {"M_i": -1, "M_aq": 1, "e": out - chi},
        {"V_O": -1, "H2O": -1, "O_O": 1, "H": 2},
        {"M_M": -1, "O_O": -half, "H": -chi, "M_aq": 1,
         "H2O": half, "e": out - chi},
    ]


def moved_charges(chi, out):
    """Positive charge crossing the interface where each reaction occurs."""
    reactions = network(chi, out)
    inner = [r["e"] for r in reactions[:3]]
    outer = [out * r.get("M_aq", 0) + r.get("H", 0) for r in reactions[3:]]
    return inner + outer


def make_case(chi=6, out=6, k2=0.02, k4=0.0, k7=1.0, extra=0.0, space=0.0):
    """extra: added charge in dissolution; space: quadratic drop, V/nm2."""
    reactions = network(chi, out)
    z = np.array(moved_charges(chi, out), float)
    z[6] += extra
    changes = {s: np.array([r.get(s, 0) for r in reactions], float)
               for s in ("V_M", "M_i", "V_O", "M_M", "e")}
    k0 = np.array([1.0, k2, K3, k4, 1.0, 1.0, k7])
    return dict(chi=chi, out=out, z=z, changes=changes, k0=k0, space=space)


def inner_potential(V, L, case):
    return V - (ALPHA * V + B) - FIELD * L - case["space"] * L**2


def reaction_rates(V, state, case):
    L, vacancies, interstitials, oxygen_vacancies = state
    phi = np.full(7, ALPHA * V + B)
    phi[:3] = inner_potential(V, L, case)
    k = case["k0"] * np.exp(TRANSFER * case["z"] * G * phi)
    return k * np.array([vacancies, 1, 1, 1, interstitials,
                         oxygen_vacancies, 1])


def electron_current(V, state, case):
    return MICROAMP * case["changes"]["e"] @ reaction_rates(V, state, case)


def evolve(V, case, start=None, duration=1e7):
    ch = case["changes"]
    matrix = np.array([OMEGA * (ch["M_M"] + ch["V_M"]),
                       ch["V_M"], ch["M_i"], ch["V_O"]])
    if start is None:
        start = np.array([1.8 * V, 0.0, 0.0, 0.0])
    run = solve_ivp(lambda t, y: matrix @ reaction_rates(V, y, case),
                    (0, duration), start, method="BDF",
                    rtol=1e-9, atol=1e-11)
    assert run.success
    return run.y[:, -1]


def derived(V, case):
    """Closed form: pinned potential, three cation-loss rates, current."""
    z, k, phi_fs = case["z"], case["k0"], ALPHA * V + B
    D = k[6] * np.exp(TRANSFER[6] * z[6] * G * phi_fs)
    pinned = np.log(D / k[2]) / (TRANSFER[2] * case["chi"] * G)
    r2 = k[1] * (D / k[2]) ** (TRANSFER[1] / TRANSFER[2])
    r4 = k[3] * np.exp(TRANSFER[3] * z[3] * G * phi_fs)
    return pinned, r2, r4, D, case["out"] * MICROAMP * (r2 + r4 + D)


def close(a, b, tol=1e-4):
    # tolerance covers time-integration error, far below effects tested
    assert np.isclose(a, b, rtol=tol, atol=0), (a, b)


# Symbolic conservation and steady-state electron count
chi_s, out_s = sp.symbols("chi out", positive=True)
charge = {"e": -1, "V_M": -chi_s, "M_i": chi_s, "V_O": 2,
          "M_aq": out_s, "H": 1}
atoms = [{"m": 1, "M_i": 1, "M_M": 1, "M_aq": 1},
         {"O_O": 1, "H2O": 1}, {"H": 1, "H2O": 2}]
symbolic = network(chi_s, out_s)
for reaction in symbolic:
    for weight in [charge] + atoms:
        total = sum(n * weight.get(s, 0) for s, n in reaction.items())
        assert sp.simplify(total) == 0
r = sp.symbols("r1:8")


def net(species):
    return sum(r[i] * q.get(species, 0) for i, q in enumerate(symbolic))


balance = sp.solve([net(s) for s in ("V_M", "M_i", "V_O", "M_M")],
                   [r[0], r[2], r[4], r[5]], dict=True)[0]
assert sp.simplify(balance[r[2]] - r[6]) == 0
assert sp.simplify(net("e").subs(balance)
                   - out_s * (r[1] + r[3] + r[6])) == 0

# Equal valence: interstitial-dominated and oxygen-vacancy-dominated films
interstitial = make_case()
oxygen = make_case(k2=2e-4)
voltages = [2.0, 3.0, 4.0, 5.0]
table, states, spreads = [], {}, []
for case in (interstitial, oxygen):
    currents = []
    for V in voltages:
        state = evolve(V, case)
        current = electron_current(V, state, case)
        pinned, _, _, _, predicted = derived(V, case)
        close(current, predicted)
        close(inner_potential(V, state[0], case), pinned)
        close(state[0], ((1 - ALPHA) * V - B - pinned) / FIELD)
        currents.append(current)
        if case is interstitial:
            states[V] = state
            table.append((V, state[0], inner_potential(V, state[0], case),
                          FIELD * state[0], ALPHA * V + B, current))
    spreads.append(max(currents) / min(currents) - 1)
    assert spreads[-1] < 1e-4
pinned, r2, _, D, flat = derived(3.0, interstitial)
_, r2_ox, _, D_ox, flat_ox = derived(3.0, oxygen)
assert r2 > D and D_ox > r2_ox

# Changed valence: slopes of both routes
slopes = {}
for out in (6, 2):
    case = make_case(chi=3, out=out)
    pair = []
    for V in (2.0, 2.2):
        state = evolve(V, case)
        assert state[0] > 0
        close(electron_current(V, state, case), derived(V, case)[4])
        pair.append(reaction_rates(V, state, case))
    slope_ox = np.log(pair[1][2] / pair[0][2]) / 0.2
    slope_int = np.log(pair[1][4] / pair[0][4]) / 0.2
    expected = TRANSFER[6] * ALPHA * (out - 3) * G
    close(slope_ox, expected, 2e-3)
    close(slope_int, expected * TRANSFER[1] / TRANSFER[2], 2e-3)
    slopes[out] = (slope_ox, slope_int)

# Cation vacancies: one percent of the other routes at 2 V
vacancy_slope = TRANSFER[3] * ALPHA * 6 * G
k4 = 0.01 * (r2 + D) / np.exp(TRANSFER[3] * 6 * G * (ALPHA * 2 + B))
vacancy_case = make_case(k4=k4)
V_cross = 2 + np.log(100) / vacancy_slope
state = evolve(V_cross, vacancy_case)
rates = reaction_rates(V_cross, state, vacancy_case)
close(rates[0], rates[1] + rates[2])
close(electron_current(V_cross, state, vacancy_case), 2 * flat)

# Dissolution controls the flat current
double = make_case(k7=2.0)
double_ratio = electron_current(3, evolve(3, double), double) / flat
close(double_ratio, derived(3, double)[4] / flat)

# Frozen thickness and relaxation after potential steps
b3 = TRANSFER[2] * 6 * G * FIELD
tau = 1 / (OMEGA * b3 * D)
peak = electron_current(3.1, states[3.0], interstitial) / flat
rise = (1 - ALPHA) * 0.1 * 6 * G
close(peak, (r2 * np.exp(TRANSFER[1] * rise)
             + D * np.exp(TRANSFER[2] * rise)) / (r2 + D))


def settling_time(V_old, V_new):
    x0 = b3 * (1 - ALPHA) * (V_old - V_new) / FIELD
    x_end = 0.01 * np.sign(x0)
    duration = tau * np.log(np.expm1(x0) / np.expm1(x_end))
    start = states[V_old]
    final = evolve(V_new, interstitial, start, duration)
    L_ss = ((1 - ALPHA) * V_new - B - pinned) / FIELD
    close(b3 * (final[0] - L_ss), x_end, 1e-2)
    return duration


time_up = settling_time(3.0, 3.1)
time_down = settling_time(4.0, 3.0)
after_hour = evolve(3.0, interstitial, states[4.0], 3600.0)
hour_ratio = electron_current(3.0, after_hour, interstitial) / flat

# Residual charge in dissolution that changes I by 10 percent, 2 to 5 V


def change(extra):
    case = make_case(extra=extra)
    return derived(5, case)[4] / derived(2, case)[4] - 1


extra = brentq(lambda q: change(q) - 0.10, 0, 0.2)
case = make_case(extra=extra)
ends = [electron_current(V, evolve(V, case), case) for V in (2.0, 5.0)]
close(ends[1] / ends[0], 1.10)

# Space charge from doubly charged vacancies, density 1e19 per cm3
PERMITTIVITY = 40.0
DENSITY = 1e19
space = (2 * const.e * DENSITY * 1e6
         / (2 * const.epsilon_0 * PERMITTIVITY) * 1e-18)
charged = make_case(space=space)
L_charged = []
for V in (2.0, 5.0):
    state = evolve(V, charged)
    close(electron_current(V, state, charged), flat)
    L_charged.append(state[0])

# Tunnelling estimate: one band, free-electron mass, metal-like electron
# supply, zero-temperature prefactor for a triangular barrier. Rough only:
# a lighter mass or a barrier near the oxide gap can raise the current by
# many orders of magnitude


def exponent(barrier, L):
    rest = max(barrier - FIELD * L, 0)
    factor = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
    return 4 * factor * (barrier**1.5 - rest**1.5) / (3 * FIELD)


def tunnelling(barrier, L):
    F = FIELD * 1e9
    prefactor = const.e**2 * F**2 / (8 * np.pi * const.h * barrier)
    return 100 * prefactor * np.exp(-exponent(barrier, L))  # uA/cm2


L_low, L_high = states[2.0][0], states[5.0][0]
for L in (L_low, L_high):
    width = min(L, 2.0 / FIELD)
    integral = quad(lambda x: 2 * np.sqrt(
        2 * const.m_e * const.e * max(2.0 - FIELD * x, 0))
        / const.hbar * 1e-9, 0, width)[0]
    close(integral, exponent(2.0, L), 1e-5)
barriers = [brentq(lambda p: tunnelling(p, L) - 0.01 * flat, 0.3, 4)
            for L in (L_low, L_high)]
RESISTANCE = 10.0
stress = 0.5 * const.epsilon_0 * PERMITTIVITY * (FIELD * 1e9)**2 / 1e6

print("Rough passive-tungsten regime, chi = out = 6")
print(f"Temperature {TEMP:.2f} K; F/RT {G:.3f} 1/V")
print(f"Field {FIELD*10:.2f} MV/cm; alpha {ALPHA:.2f}; B {B:.2f} V")
print(f"Transfer coefficients a2 {TRANSFER[1]:.2f}, a3 {TRANSFER[2]:.2f}")
print(f"Transfer coefficients a4 {TRANSFER[3]:.2f}, a7 {TRANSFER[6]:.2f}")
print(f"Molar volume {MOLAR_VOLUME:.1f} cm3/mol")
print(f"k3 at zero potential {K3*UNIT:.2e} mol/(cm2 s)")
print(f"k2, interstitial film {0.02*UNIT:.2e} mol/(cm2 s)")
print(f"k2, oxygen film {2e-4*UNIT:.2e} mol/(cm2 s)")
print(f"Dissolution rate D {D*UNIT:.2e} mol/(cm2 s)")
print(f"Pinned metal/film potential {pinned:.4f} V")
print(f"Interstitial rate {r2*UNIT:.3e} mol/(cm2 s)")
print("Simulated: V(V) L(nm) phi_mf(V) film drop(V) phi_fs(V) I(uA/cm2)")
for row in table:
    print("  {:.1f} {:.3f} {:.4f} {:.4f} {:.3f} {:.4f}".format(*row))
print(f"Thickness slope {(L_high-L_low)/3:.3f} nm/V")
print(f"Lowest potential with a film {(B+pinned)/(1-ALPHA):.3f} V")
print(f"Interstitial film: current {flat:.4f} uA/cm2")
print(f"  interstitial share {100*r2/(r2+D):.1f} %")
print(f"Oxygen film: current {flat_ox:.4f} uA/cm2")
print(f"  oxygen-vacancy share {100*D_ox/(r2_ox+D_ox):.1f} %")
print(f"Largest simulated current spread, 2-5 V: {max(spreads):.1e}")
print(f"Current factor when D doubles: {double_ratio:.3f}")
for out in (6, 2):
    print(f"Valence 3 to {out}: ln-rate slopes, oxygen "
          f"{slopes[out][0]:.3f}, interstitial {slopes[out][1]:.3f} 1/V")
print(f"Cation-vacancy ln-rate slope {vacancy_slope:.3f} 1/V")
print(f"1 % vacancy route at 2 V equals the others at {V_cross:.3f} V")
print(f"Frozen film and field, 3.0 to 3.1 V: current factor {peak:.3f}")
print(f"b3 {b3:.3f} 1/nm; relaxation time {tau/3600:.3f} h")
print(f"Settling to b3*|L-Lss| = 0.01, 3.0 to 3.1 V: {time_up/3600:.2f} h")
print(f"Same settling, 4.0 to 3.0 V: {time_down/3600:.2f} h")
print(f"One hour after 4 to 3 V step: I/I_ss {hour_ratio:.1e}")
print(f"Residual charge for 10 % rise, 2-5 V: {extra:.4f} e")
print(f"Space charge: {DENSITY:.0e} 1/cm3, permittivity {PERMITTIVITY:.0f}")
print(f"  thickness at 2 V {L_charged[0]:.3f} nm, 5 V {L_charged[1]:.3f} nm")
print(f"  thickness change at 5 V {100*(L_charged[1]/L_high-1):.1f} %")
print(f"Barrier for 1 % tunnelling: 2 V {barriers[0]:.2f} eV, "
      f"5 V {barriers[1]:.2f} eV")
print(f"Tunnelling with 3 eV barrier: 2 V {tunnelling(3, L_low):.0e}, "
      f"5 V {tunnelling(3, L_high):.0e} uA/cm2")
print(f"Ohmic drop at {RESISTANCE:.0f} ohm cm2: {flat*RESISTANCE:.2f} uV")
print(f"Maxwell stress (no electrostriction) {stress:.1f} MPa")
print("ALL CHECKS PASSED")
```

Printed output:

```
Rough passive-tungsten regime, chi = out = 6
Temperature 298.15 K; F/RT 38.922 1/V
Field 3.50 MV/cm; alpha 0.30; B -0.10 V
Transfer coefficients a2 0.12, a3 0.10
Transfer coefficients a4 0.10, a7 0.10
Molar volume 32.0 cm3/mol
k3 at zero potential 1.00e-15 mol/(cm2 s)
k2, interstitial film 2.00e-15 mol/(cm2 s)
k2, oxygen film 2.00e-17 mol/(cm2 s)
Dissolution rate D 1.00e-13 mol/(cm2 s)
Pinned metal/film potential 0.1972 V
Interstitial rate 5.024e-13 mol/(cm2 s)
Simulated: V(V) L(nm) phi_mf(V) film drop(V) phi_fs(V) I(uA/cm2)
  2.0 3.722 0.1972 1.3028 0.500 0.3487
  3.0 5.722 0.1972 2.0028 0.800 0.3487
  4.0 7.722 0.1972 2.7028 1.100 0.3487
  5.0 9.722 0.1972 3.4028 1.400 0.3487
Thickness slope 2.000 nm/V
Lowest potential with a film 0.139 V
Interstitial film: current 0.3487 uA/cm2
  interstitial share 83.4 %
Oxygen film: current 0.0608 uA/cm2
  oxygen-vacancy share 95.2 %
Largest simulated current spread, 2-5 V: 3.0e-14
Current factor when D doubles: 2.248
Valence 3 to 6: ln-rate slopes, oxygen 3.503, interstitial 4.204 1/V
Valence 3 to 2: ln-rate slopes, oxygen -1.168, interstitial -1.401 1/V
Cation-vacancy ln-rate slope 7.006 1/V
1 % vacancy route at 2 V equals the others at 2.657 V
Frozen film and field, 3.0 to 3.1 V: current factor 6.782
b3 8.174 1/nm; relaxation time 1.062 h
Settling to b3*|L-Lss| = 0.01, 3.0 to 3.1 V: 4.67 h
Same settling, 4.0 to 3.0 V: 22.25 h
One hour after 4 to 3 V step: I/I_ss 4.2e-08
Residual charge for 10 % rise, 2-5 V: 0.0233 e
Space charge: 1e+19 1/cm3, permittivity 40
  thickness at 2 V 3.559 nm, 5 V 8.736 nm
  thickness change at 5 V -10.1 %
Barrier for 1 % tunnelling: 2 V 1.57 eV, 5 V 1.50 eV
Tunnelling with 3 eV barrier: 2 V 3e-13, 5 V 6e-32 uA/cm2
Ohmic drop at 10 ohm cm2: 3.49 uV
Maxwell stress (no electrostriction) 21.7 MPa
ALL CHECKS PASSED
```
